# Mirror decoupling and allowed crossings along Γ-M in three-orbital MoS2: test program

```python
"""
Result under test: in the spinless three-orbital model of a MoS2-type layer
(d_z2, d_xy, d_x2-y2 on a triangular lattice) the mirror x -> -x decouples
d_xy on the Gamma-M line kx = 0. The other two orbitals form a 2x2 block.
Odd and even levels may cross; with nearest neighbours there is at most one
crossing between Gamma and M, given by a linear equation in cos(beta).

Symbols: e1, e2 on-site energies; t0, t1, t2, t11, t12, t22 hoppings to (a,0);
beta = sqrt(3) ky a / 2 (0 at Gamma, pi at M); c = cos(beta).
Energies in eV. Inside the functions lengths are in units of a.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as charge
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(7)
S3 = np.sqrt(3.0)
POINTS = rng.normal(size=(20, 3))


def orbitals(r):
    x, y, z = r.T
    return np.array([(2*z*z - x*x - y*y)/(2*S3), x*y, (x*x - y*y)/2]).T


def representation(g):
    """Matrix D with (g phi_j)(r) = sum_i phi_i(r) D_ij, from the functions."""
    g3 = np.eye(3)
    g3[:2, :2] = g
    return np.linalg.lstsq(orbitals(POINTS), orbitals(POINTS @ g3),
                           rcond=None)[0]


def rotation(t):
    return np.array([[np.cos(t), -np.sin(t)], [np.sin(t), np.cos(t)]])


MIRROR = np.diag([-1.0, 1.0])
TURNS = [rotation(2*np.pi*n/3) for n in range(3)]
C3 = [(g, representation(g)) for g in TURNS]
C3V = C3 + [(g @ MIRROR, representation(g @ MIRROR)) for g in TURNS]


def hoppings(seeds, group=C3V):
    """Spread seed matrices over the group and impose Hermiticity."""
    bins = {}
    for R, X in seeds:
        for g, D in group:
            v, Y = g @ np.array(R, float), D @ X @ D.T
            for w, Z in ((v, Y), (-v, Y.T)):
                key = tuple(np.round(w, 6) + 0.0)
                bins.setdefault(key, []).append((w, Z))
    vectors = np.array([b[0][0] for b in bins.values()])
    matrices = np.array([np.mean([q[1] for q in b], axis=0)
                         for b in bins.values()])
    return vectors, matrices


def seed_matrix(p):
    e1, e2, t0, t1, t2, t11, t12, t22 = p
    return np.array([[t0, t1, t2], [-t1, t11, t12], [t2, -t12, t22]])


def hamiltonian(k, p, extra=(), onsite=0.0):
    vec, mat = hoppings([((1, 0), seed_matrix(p))] + list(extra))
    phase = np.exp(1j*(np.asarray(k) @ vec.T))
    return np.diag([p[0], p[1], p[1]]) + onsite + np.tensordot(phase, mat, 1)


def gamma_m(beta):
    beta = np.asarray(beta, float)
    return np.stack([0*beta, 2*beta/S3], axis=-1)


def closed_block(beta, p):
    e1, e2, t0, t1, t2, t11, t12, t22 = p
    c = np.cos(beta)
    odd = e2 + 2*t11 + (t11 + 3*t22)*c
    h0 = e1 + 2*t0*(1 + 2*c)
    h22 = e2 + 2*t22 + (3*t11 + t22)*c
    h2 = 2*t2*(1 - c) + 2j*S3*t1*np.sin(beta)
    return odd, h0, h22, h2


def even_levels(beta, p):
    _, h0, h22, h2 = closed_block(beta, p)
    root = np.sqrt((h0 - h22)**2/4 + abs(h2)**2)
    return (h0 + h22)/2 - root, (h0 + h22)/2 + root


def crossing_function(c, p):
    e1, e2, t0, t1, t2, t11, t12, t22 = p
    P, Q = e2 - e1 + 2*t11 - 2*t0, t11 + 3*t22 - 4*t0
    return 2*(t11 - t22)*(P + Q*c) - 4*t2**2*(1 - c) - 12*t1**2*(1 + c)


def crossing_cosine(p):
    e1, e2, t0, t1, t2, t11, t12, t22 = p
    g, P, Q = t11 - t22, e2 - e1 + 2*t11 - 2*t0, t11 + 3*t22 - 4*t0
    return ((4*t2**2 + 12*t1**2 - 2*g*P)
            / (2*g*Q + 4*t2**2 - 12*t1**2))


def count_crossings(H):
    """Changes in the energy rank of the d_xy state along a line."""
    vectors = np.linalg.eigh(H)[1]
    rank = np.argmax(abs(vectors[:, 1, :])**2, axis=1)
    return int(np.sum(abs(np.diff(rank))))


def upper_gap(H):
    w = np.linalg.eigvalsh(H)
    return w[..., 2] - w[..., 1]


def smallest_line_gap(p, extra=(), onsite=0.0):
    grid = np.linspace(0.4, 3.0, 521)
    gaps = upper_gap(hamiltonian(gamma_m(grid), p, extra, onsite))
    i = min(max(int(np.argmin(gaps)), 1), len(grid) - 2)
    fit = minimize_scalar(
        lambda b: float(upper_gap(hamiltonian(gamma_m(b), p, extra, onsite))),
        bounds=(grid[i-1], grid[i+1]), method="bounded",
        options={"xatol": 1e-11})
    return fit.x, fit.fun


# --- the crystal has the mirror x -> -x but not y -> -y
cell = np.array([[1, 0.5], [0, S3/2]])
sulfur = np.array([0, 1/S3])


def is_lattice_vector(d):
    f = np.linalg.solve(cell, d)
    return np.allclose(f, np.round(f), atol=1e-9)


assert is_lattice_vector(MIRROR @ sulfur - sulfur)
assert not is_lattice_vector(-MIRROR @ sulfur - sulfur)
assert np.allclose(representation(MIRROR), np.diag([1, -1, 1]))

# --- symmetry gives the stated form of the nearest-neighbour matrix
vec, mat = hoppings([((1, 0), rng.normal(size=(3, 3)))])
E = mat[np.argmin(np.linalg.norm(vec - [1, 0], axis=1))]
assert np.allclose([E[0, 1] + E[1, 0], E[0, 2] - E[2, 0],
                    E[1, 2] + E[2, 1]], 0)
assert np.all(abs(E) > 1e-4)

# --- decoupling for any range; it fails when the mirror is removed
betas = np.linspace(0.1, 3.0, 40)
far = [(R, rng.normal(size=(3, 3)))
       for R in ((1, 0), (0, S3), (2, 0), (2.5, S3/2))]


def odd_even_coupling(group):
    v, m = hoppings(far, group)
    H = np.tensordot(np.exp(1j*gamma_m(betas) @ v.T), m, 1)
    return np.max(abs(H[:, 1, [0, 2]]))


with_mirror, without_mirror = odd_even_coupling(C3V), odd_even_coupling(C3)
assert with_mirror < 1e-12 and without_mirror > 0.1

# --- closed block, determinant factorisation and crossing criterion
found = {0: 0, 1: 0}
scan = np.linspace(0.05, np.pi - 0.05, 301)
for _ in range(250):
    p = np.concatenate([rng.uniform(-1.5, 1.5, 2), rng.uniform(-1, 1, 6)])
    p[3:5] *= 0.5
    H = hamiltonian(gamma_m(scan), p)
    odd, h0, h22, h2 = closed_block(scan, p)
    assert np.allclose(H[:, 1, 1], odd) and np.allclose(H[:, 0, 0], h0)
    assert np.allclose(H[:, 2, 2], h22) and np.allclose(H[:, 0, 2], h2)
    even = H[:, [0, 2]][:, :, [0, 2]]
    det = np.linalg.det(H[:, 1, 1][:, None, None]*np.eye(2) - even)
    c = np.cos(scan)
    assert np.allclose(det, (1 - c)*crossing_function(c, p), atol=1e-10)
    levels = np.sort(np.array([odd, *even_levels(scan, p)]), axis=0).T
    assert np.allclose(levels, np.linalg.eigvalsh(H))
    # roots too close to the ends of the scan cannot be resolved by it
    if abs(abs(crossing_cosine(p)) - 1) < 0.01:
        continue
    expected = int(crossing_function(1, p)*crossing_function(-1, p) < 0)
    assert count_crossings(H) == expected
    found[expected] += 1
assert min(found.values()) >= 10

# --- worked parameters
a_nm = 0.32
names = ["e1", "e2", "t0", "t1", "t2", "t11", "t12", "t22"]
A = np.array([1.0, 2.1, -0.2, 0.4, 0.5, 0.2, 0.35, 0.05])
B = A.copy()
B[3] = 0.1


def common_orbital(direction):
    """A fixed decoupled orbital is annihilated by all commutators."""
    ks = np.outer(np.linspace(0.4, 3.2, 6), direction)
    Hs = hamiltonian(ks, A)
    total = np.zeros((3, 3), complex)
    for i in range(6):
        for j in range(i):
            C = Hs[i] @ Hs[j] - Hs[j] @ Hs[i]
            total += C.conj().T @ C
    return np.linalg.eigh(total)


wM, vM = common_orbital([0, 1])
wK, _ = common_orbital([1, 0])
assert wM[0] < 1e-12 and wM[1] > 1e-4 and abs(vM[1, 0]) > 1 - 1e-9
assert wK[0] > 1e-4

# on a rotated Gamma-M line the decoupled orbital is the rotated d_xy
turned = C3[1][1][:, 1]
H = hamiltonian(gamma_m(betas) @ C3[1][0].T, A)
action = H @ turned
residual = action - (action @ turned)[:, None]*turned
assert np.max(abs(residual)) < 1e-12
assert np.max(abs(H[:, 1, 2])) > 0.01

assert count_crossings(hamiltonian(gamma_m(scan), A)) == 0
assert count_crossings(hamiltonian(gamma_m(scan), B)) == 1
c_star = crossing_cosine(B)
b_star = np.arccos(c_star)
b_num, gap_num = smallest_line_gap(B)
assert abs(b_num - b_star) < 1e-5 and gap_num < 1e-6
E_star, h0, h22, h2 = closed_block(b_star, B)
weight = (E_star - h0)/(2*E_star - h0 - h22)
block = np.array([[h0, h2], [np.conj(h2), h22]])
assert abs(abs(np.linalg.eigh(block)[1][1, 1])**2 - weight) < 1e-10
g_AB = A[5] - A[7]
doublet_gap = (closed_block(0, A)[0] - closed_block(0, A)[1])
t1_limit = np.sqrt(g_AB*doublet_gap/12)
for factor, number in ((0.97, 1), (1.03, 0)):
    trial = A.copy()
    trial[3] = factor*t1_limit
    assert count_crossings(hamiltonian(gamma_m(scan), trial)) == number

# --- off the line the splitting grows linearly with kx
ky = 2*b_star/S3
g1, g2 = upper_gap(hamiltonian([[0.001, ky], [0.002, ky]], B))
assert abs(g2/g1 - 2) < 0.02

# --- spin-orbit coupling and a shear-like coupling break the sectors
step = 1e-4
Lz = 1j*(representation(rotation(step))
         - representation(rotation(-step)))/(2*step)
lam, shear = 0.07, 0.02
soc = lam*Lz/2
shear_matrix = np.zeros((3, 3))
shear_matrix[1, 2] = shear_matrix[2, 1] = shear
soc_first = 2*lam*np.sqrt(weight)
soc_at_star = float(upper_gap(hamiltonian(gamma_m(b_star), B, onsite=soc)))
shear_first = 2*shear*np.sqrt(weight)
shear_at_star = float(upper_gap(
    hamiltonian(gamma_m(b_star), B, onsite=shear_matrix)))
# second-order mixing with the distant even level sets these tolerances
assert abs(soc_at_star - soc_first) < 3e-3
assert abs(shear_at_star - shear_first) < 1e-3
_, soc_line = smallest_line_gap(B, onsite=soc)
aa, bb = np.meshgrid(np.linspace(-0.2, 0.2, 81),
                     b_star + np.linspace(-0.3, 0.3, 81))
soc_plane = np.min(upper_gap(hamiltonian(
    np.stack([2*aa, 2*bb/S3], axis=-1), B, onsite=soc)))
assert 0.001 < soc_plane <= soc_line + 1e-4
up = np.linalg.eigvalsh(hamiltonian(gamma_m(betas), B, onsite=soc))
down = np.linalg.eigvalsh(hamiltonian(gamma_m(betas), B, onsite=-soc))
assert np.allclose(up, down, atol=1e-10)
K = [4*np.pi/3, 0]
K_levels = np.linalg.eigvalsh(hamiltonian(K, A))
K_split = abs(np.linalg.eigvalsh(hamiltonian(K, A, onsite=soc))[0]
              - np.linalg.eigvalsh(hamiltonian(K, A, onsite=-soc))[0])
assert abs(K_split - 2*lam) < 1e-6

# --- longer hoppings: a crossing moves; can set A acquire one?
small = [((0, S3), 0.01*np.ones((3, 3)))]
b_moved, gap_moved = smallest_line_gap(B, small)
assert gap_moved < 1e-6 and abs(b_moved - b_star) > 1e-4
draws, acquired, far_size = 200, 0, 0.1
for _ in range(draws):
    extra = [(R, rng.uniform(-far_size, far_size, (3, 3)))
             for R in ((0, S3), (2, 0))]
    H = hamiltonian(gamma_m(scan), A, extra)
    assert np.max(abs(H[:, 1, [0, 2]])) < 1e-12
    acquired += count_crossings(H) > 0

angles = np.linspace(-np.pi, np.pi, 121)
aa, bb = np.meshgrid(angles, angles)
middle = np.linalg.eigvalsh(hamiltonian(
    np.stack([2*aa, 2*bb/S3], axis=-1), B))[..., 1]
height = E_star - middle.min()
kT = k_boltzmann*300/charge
to_k = 2/(S3*a_nm)

print(f"lattice constant a = {a_nm:.2f} nm")
print("set A (eV): " + ", ".join(f"{n}={x:.2f}" for n, x in zip(names, A)))
print(f"set B: as A but t1 = {B[3]:.2f} eV")
print(f"Gamma-M length = {np.pi*to_k:.3f} 1/nm")
print(f"any-range odd-even coupling, mirror kept = {with_mirror:.1e} eV")
print(f"same, mirror removed = {without_mirror:.2f} eV")
print(f"random sets with 0 / 1 crossing: {found[0]} / {found[1]}")
for label, p in (("A", A), ("B", B)):
    for place, b in (("Gamma", 0.0), ("halfway", np.pi/2), ("M", np.pi)):
        lo, hi = even_levels(b, p)
        print(f"{label} {place}: odd {closed_block(b, p)[0]:.3f}, "
              f"even {lo:.3f}, {hi:.3f} eV")
    print(f"{label}: F(1) = {crossing_function(1, p):.3f}, "
          f"F(-1) = {crossing_function(-1, p):.3f} eV^2")
    print(f"{label}: root of F at c = {crossing_cosine(p):.4f}")
print(f"A: gap at K without spin = {K_levels[1]-K_levels[0]:.3f} eV")
print(f"Gamma doublet above d_z2 = {doublet_gap:.3f} eV")
print(f"t1 below which a crossing appears = {t1_limit:.4f} eV")
print(f"B crossing: beta = {b_star:.4f} rad (formula)")
print(f"B crossing: beta = {b_num:.4f} rad (diagonalization)")
print(f"B crossing: ky = {b_star*to_k:.3f} 1/nm")
print(f"B crossing: fraction of Gamma-M = {b_star/np.pi:.4f}")
print(f"B crossing: energy = {E_star:.4f} eV")
print(f"B crossing: h0 = {h0:.4f}, h22 = {h22:.4f} eV")
print(f"B crossing: |h2| = {abs(h2):.4f} eV")
print(f"B crossing: other even level = {even_levels(b_star, B)[0]:.4f} eV")
print(f"B crossing: d_x2-y2 weight w = {weight:.4f}")
print(f"spin-orbit lambda = {lam:.3f} eV")
print(f"A: spin splitting of valence band at K = {K_split:.3f} eV")
print(f"B: spin-orbit gap, first order = {soc_first:.4f} eV")
print(f"B: spin-orbit gap at old crossing = {soc_at_star:.4f} eV")
print(f"B: smallest spin-orbit gap on line = {soc_line:.4f} eV")
print(f"B: smallest in plane near crossing = {soc_plane:.4f} eV")
print(f"shear-like coupling = {shear:.3f} eV")
print(f"B: shear gap, first order = {shear_first:.4f} eV")
print(f"B: shear gap at old crossing = {shear_at_star:.4f} eV")
print(f"B: beta after 0.01 eV second-shell hops = {b_moved:.4f} rad")
print(f"A: far hops up to {far_size:.1f} eV give a crossing in "
      f"{acquired} of {draws} draws")
print(f"thermal energy at 300 K = {kT:.4f} eV")
print(f"B: crossing above conduction minimum = {height:.3f} eV")
print("OK")
```

Output:

```
lattice constant a = 0.32 nm
set A (eV): e1=1.00, e2=2.10, t0=-0.20, t1=0.40, t2=0.50, t11=0.20, t12=0.35, t22=0.05
set B: as A but t1 = 0.10 eV
Gamma-M length = 11.336 1/nm
any-range odd-even coupling, mirror kept = 1.8e-14 eV
same, mirror removed = 11.17 eV
random sets with 0 / 1 crossing: 94 / 154
A Gamma: odd 2.850, even -0.200, 2.850 eV
A halfway: odd 2.500, even -0.487, 3.287 eV
A M: odd 2.150, even -0.526, 3.476 eV
A: F(1) = -2.925, F(-1) = -1.775 eV^2
A: root of F at c = -4.0870
B Gamma: odd 2.850, even -0.200, 2.850 eV
B halfway: odd 2.500, even 0.073, 2.727 eV
B M: odd 2.150, even -0.526, 3.476 eV
B: F(1) = 0.675, F(-1) = -1.775 eV^2
B: root of F at c = 0.4490
A: gap at K without spin = 1.694 eV
Gamma doublet above d_z2 = 3.050 eV
t1 below which a crossing appears = 0.1953 eV
B crossing: beta = 1.1052 rad (formula)
B crossing: beta = 1.1052 rad (diagonalization)
B crossing: ky = 3.988 1/nm
B crossing: fraction of Gamma-M = 0.3518
B crossing: energy = 2.6571 eV
B crossing: h0 = 0.2408, h22 = 2.4918 eV
B crossing: |h2| = 0.6320 eV
B crossing: other even level = 0.0755 eV
B crossing: d_x2-y2 weight w = 0.9360
spin-orbit lambda = 0.070 eV
A: spin splitting of valence band at K = 0.140 eV
B: spin-orbit gap, first order = 0.1354 eV
B: spin-orbit gap at old crossing = 0.1354 eV
B: smallest spin-orbit gap on line = 0.1352 eV
B: smallest in plane near crossing = 0.1012 eV
shear-like coupling = 0.020 eV
B: shear gap, first order = 0.0387 eV
B: shear gap at old crossing = 0.0387 eV
B: beta after 0.01 eV second-shell hops = 1.1432 rad
A: far hops up to 0.1 eV give a crossing in 39 of 200 draws
thermal energy at 300 K = 0.0259 eV
B: crossing above conduction minimum = 1.057 eV
OK
```
